# Growth of the gel layer on a dissolving resist film: verification in Python

```python
"""Gel layer on a dissolving resist: dL/dt = k/L - r.

Result under test, with Ls = k/r, T = k/r^2 and initial thickness L0:
    t = -(L - L0)/r - T*log((Ls - L)/(Ls - L0))
L  : gel thickness counted as dry polymer (nm)
k  : penetration constant (nm^2/s); the front advances at k/L
r  : speed at which the outer surface loses dry polymer (nm/s)
X  : depth of dry polymer already penetrated (nm); H : film thickness (nm)
q  : solvent volume per dry polymer volume, q_s at surface, q_f at front
D  : solvent diffusivity in the frame of the dry polymer (nm^2/s)
"""
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erf, lambertw


def time_law(L, k, r, L0=0.0):
    Ls = k / r
    return -(L - L0) / r - k / r**2 * np.log((Ls - L) / (Ls - L0))


def thickness_law(t, k, r, L0=0.0):
    u0 = 1 - L0 * r / k
    argument = -u0 * np.exp(-u0 - r**2 * np.asarray(t) / k)
    return k / r * (1 + lambertw(argument).real)


def integrate_rate(times, k, r, L0=0.0):
    """Integrate y = L^2/2, which is regular at zero thickness."""
    def rhs(t, y):
        return [k - r * np.sqrt(2 * max(y[0], 0.0))]
    sol = solve_ivp(rhs, (0, times[-1]), [L0**2 / 2], t_eval=times,
                    method="DOP853", rtol=1e-11, atol=1e-11)
    assert sol.success
    return np.sqrt(2 * sol.y[0])


def diffusion_gel(times, D, r, q_s, q_f, L_start, cells=60):
    """Full solvent diffusion between a dissolving surface and a front."""
    x = np.linspace(0, 1, cells + 1)
    dx = x[1]

    def rhs(t, state):
        L = state[-1]
        q = np.concatenate(([q_s], state[:-1], [q_f]))
        front_slope = (3 * q[-1] - 4 * q[-2] + q[-3]) / (2 * dx)
        growth = -D * front_slope / (L * q_f) - r
        first = (q[2:] - q[:-2]) / (2 * dx)
        second = (q[2:] - 2 * q[1:-1] + q[:-2]) / dx**2
        change = D / L**2 * second + (r + x[1:-1] * growth) / L * first
        return np.append(change, growth)

    start = np.append((q_s + (q_f - q_s) * x)[1:-1], L_start)
    sol = solve_ivp(rhs, (0, times[-1]), start, t_eval=times,
                    method="BDF", rtol=1e-7, atol=1e-9)
    assert sol.success
    q_end = np.concatenate(([q_s], sol.y[:-1, -1], [q_f]))
    solvent = sol.y[-1, -1] * np.sum((q_end[1:] + q_end[:-1]) / 2) * dx
    return sol.y[-1], solvent


# Illustrative parameters, not a real developer: they imply a D orders of
# magnitude below that of a PMMA gel with 30-50 % solvent. In such a gel,
# softening of the glass would limit the front and no 100 nm plateau would form
H, r, k = 400.0, 5.0, 500.0
Ls, T = k / r, k / r**2

# Rate equation against the inverted law, from below and from above
times = np.array([1.0, 5.0, 10.0, 20.0, 40.0, 60.0, 160.0])
for L0 in (0.0, 0.3 * Ls, 1.7 * Ls):
    numeric = integrate_rate(times, k, r, L0)
    assert np.allclose(numeric, thickness_law(times, k, r, L0), rtol=1e-6)
    assert np.all(np.diff(np.abs(numeric - Ls)) < 0)
    assert np.all((numeric - Ls) * (L0 - Ls) > 0)
    u0 = 1 - L0 / Ls
    late = (1 - numeric[-1] / Ls) * np.exp(times[-1] / T)
    assert abs(late / (u0 * np.exp(-u0)) - 1) < 2e-3

# Time law against quadrature of dt = L dL/(k - r L)
for low, high in ((0.0, 0.5), (0.0, 0.95), (0.2, 0.9), (1.8, 1.1)):
    area = quad(lambda L: L / (k - r * L), low * Ls, high * Ls)[0]
    assert abs(area - time_law(high * Ls, k, r, low * Ls)) < 1e-7

# Early series: the remainder must fall as the fourth power of s
mp.mp.dps = 50
remainders = []
for s in (mp.mpf("0.02"), mp.mpf("0.01")):
    root = mp.findroot(lambda z: -z - mp.log(1 - z) - s**2 / 2, s - s**2 / 3)
    remainders.append(root - (s - s**2 / 3 + s**3 / 36))
assert abs(remainders[0] / remainders[1] - 16) < 0.5


# Finite film: follow thickness and penetrated depth until glass is gone
def film_rhs(t, state):
    return [k / state[0] - r, k / state[0]]


def glass_gone(t, state):
    return state[1] - H


glass_gone.terminal = True
film = solve_ivp(film_rhs, (0, 2 * H / r), [1e-3, 1e-3], method="Radau",
                 events=glass_gone, rtol=1e-9, atol=1e-10)
assert film.success and len(film.t_events[0]) == 1
t_sim, L_sim = film.t_events[0][0], film.y_events[0][0][0]
L_glass = Ls * (1 - np.exp(-H / Ls))
t_glass = (H - L_glass) / r
assert np.allclose(film.y[0], Ls * (1 - np.exp(-film.y[1] / Ls)), atol=1e-3)
assert abs(L_sim - L_glass) < 1e-3 and abs(t_sim - t_glass) < 1e-3
assert abs(t_sim + L_sim / r - H / r) < 1e-3

# Linear-profile limit: error of the k/L law shrinks in step with St
errors = []
tau = np.linspace(0.2, 8, 40)
for stefan in (0.10, 0.05):
    full, _ = diffusion_gel(tau, 1 / stefan, 1.0, 1 + stefan, 1.0, 0.005)
    errors.append(np.max(np.abs(full / thickness_law(tau, 1.0, 1.0) - 1)))
assert errors[1] < 0.03 and 1.8 < errors[0] / errors[1] < 2.1

# Example solvent contents (rough volume fractions), k set by the plateau
phi_s, phi_f = 0.50, 0.30
q_s, q_f = phi_s / (1 - phi_s), phi_f / (1 - phi_f)
St = q_s / q_f - 1
D = k / np.log(q_s / q_f)
lam = brentq(lambda z: np.sqrt(np.pi) * z * np.exp(z**2) * erf(z) - St,
             1e-6, 3)
k_early = 2 * lam**2 * D
free, _ = diffusion_gel(np.array([10.0, 20.0]), D, 0.0, q_s, q_f, 0.5)
assert abs((free[1]**2 - free[0]**2) / 20 / k_early - 1) < 3e-3
steady, solvent_sim = diffusion_gel(np.array([200.0, 400.0]), D, r,
                                    q_s, q_f, 0.5)
solvent = D / r * (q_s - q_f)
assert abs(steady[-1] / (D / r * np.log(q_s / q_f)) - 1) < 1e-3
assert abs(solvent_sim / solvent - 1) < 2e-3
fine_times = np.arange(1.0, 61.0)
full, _ = diffusion_gel(fine_times, D, r, q_s, q_f, 0.5)
profile_error = full / thickness_law(fine_times, k, r) - 1
worst = np.argmax(np.abs(profile_error))
assert abs(profile_error[worst]) < k_early / k - 1

# Ceiling on front speed, estimated by taking the speed as k/(L + b):
# L + b then obeys the original law, started from b
v_c = 50.0
b = k / v_c
capped = solve_ivp(lambda t, L: k / (L + b) - r, (0, 60), [0.0],
                   t_eval=times[:6], rtol=1e-10, atol=1e-10)
capped_law = thickness_law(times[:6], k, r, b) - b
assert capped.success and np.allclose(capped.y[0], capped_law, rtol=1e-6)

# Induction in the simple law, with the same k in both stages:
# penetration alone first, then penetration with dissolution
induction = {}
for t_i in (5.0, 15.0):
    L_i = np.sqrt(2 * k * t_i)
    grown = integrate_rate(np.array([t_i]), k, 0.0)[0]
    after = integrate_rate(np.array([20.0]), k, r, grown)[0]
    assert abs(grown - L_i) < 1e-5
    assert abs(after - thickness_law(20.0, k, r, L_i)) < 1e-4
    assert (after > Ls) == (t_i > T / 2)
    induction[t_i] = (L_i, after)

# Developer 1 K too warm, rough activation energies in eV
kB = physical_constants["Boltzmann constant in eV/K"][0]
temp, E_r, E_k = 295.0, 1.0, 0.6
inverse_step = (1 / temp - 1 / (temp + 1)) / kB
r_warm, k_warm = r * np.exp(E_r * inverse_step), k * np.exp(E_k * inverse_step)

print(f"Film thickness H: {H:.0f} nm")
print(f"Surface dissolution speed r: {r:.1f} nm/s")
print(f"Penetration constant k: {k:.0f} nm^2/s")
print(f"Plateau thickness k/r: {Ls:.1f} nm")
print(f"Time constant k/r^2: {T:.1f} s")
for t in times[:6]:
    print(f"L at {t:.0f} s: {float(thickness_law(t, k, r)):.2f} nm")
print(f"Plain exponential guess at 5 s: {Ls*(1-np.exp(-5/T)):.2f} nm")
print(f"Late-time formula at 60 s: {Ls*(1-np.exp(-1-60/T)):.2f} nm")
for f in (0.50, 0.90, 0.95, 0.99):
    print(f"{100*f:.0f}% of plateau: time {time_law(f*Ls, k, r):.2f} s, "
          f"glass depth needed {-Ls*np.log(1-f):.1f} nm")
print(f"Gel thickness when glass runs out: {L_glass:.2f} nm")
print(f"Time when glass runs out: {t_glass:.2f} s")
print(f"Clearing time from film simulation: {t_sim + L_sim/r:.2f} s")
print(f"Law error, St = 0.10 and 0.05: {100*errors[0]:.2f}, "
      f"{100*errors[1]:.2f} %")
print(f"Solvent volume fraction, surface and front: {phi_s:.2f}, {phi_f:.2f}")
print(f"Solvent ratio q_s and q_f: {q_s:.3f}, {q_f:.3f}")
print(f"St for the example: {St:.3f}")
print(f"Diffusivity D set by the plateau: {D:.1f} nm^2/s")
print(f"Linear-profile k for this D: {D*St:.1f} nm^2/s")
print(f"Early similarity number lambda: {lam:.4f}")
print(f"Early effective k: {k_early:.1f} nm^2/s")
for t in (5, 20, 60):
    print(f"L from full diffusion at {t} s: {full[t-1]:.2f} nm")
print(f"Largest law error, 1 to 60 s: full diffusion differs by "
      f"{100*profile_error[worst]:+.2f} % at {fine_times[worst]:.0f} s")
print(f"Solvent held in steady gel: {solvent:.1f} nm")
print(f"Swollen steady gel thickness: {Ls + solvent:.1f} nm")
print(f"Front-speed ceiling v_c: {v_c:.0f} nm/s")
print(f"Length b = k/v_c: {b:.1f} nm")
print(f"Plateau with ceiling: {Ls - b:.1f} nm")
print(f"L with ceiling at 5 s: {capped_law[1]:.2f} nm")
print(f"Induction time above which L overshoots in the simple law: {T/2:.1f} s")
for t_i, (L_i, after) in induction.items():
    print(f"Induction {t_i:.0f} s: L at its end {L_i:.1f} nm, "
          f"20 s later {after:.1f} nm, clearing {t_i + H/r:.1f} s")
print(f"Developer temperature: {temp:.0f} K")
print(f"Activation energies of r and k: {E_r:.1f}, {E_k:.1f} eV")
print(f"1 K warmer: r changes by {100*(r_warm/r-1):+.1f} %")
print(f"1 K warmer: plateau {k_warm/r_warm:.1f} nm")
print(f"1 K warmer: clearing time {H/r_warm:.1f} s")
print("finished without a failed check")
```

Printed output:

```
Film thickness H: 400 nm
Surface dissolution speed r: 5.0 nm/s
Penetration constant k: 500 nm^2/s
Plateau thickness k/r: 100.0 nm
Time constant k/r^2: 20.0 s
L at 1 s: 28.38 nm
L at 5 s: 55.12 nm
L at 10 s: 69.83 nm
L at 20 s: 84.14 nm
L at 40 s: 94.75 nm
L at 60 s: 98.13 nm
Plain exponential guess at 5 s: 22.12 nm
Late-time formula at 60 s: 98.17 nm
50% of plateau: time 3.86 s, glass depth needed 69.3 nm
90% of plateau: time 28.05 s, glass depth needed 230.3 nm
95% of plateau: time 40.91 s, glass depth needed 299.6 nm
99% of plateau: time 72.30 s, glass depth needed 460.5 nm
Gel thickness when glass runs out: 98.17 nm
Time when glass runs out: 60.37 s
Clearing time from film simulation: 80.00 s
Law error, St = 0.10 and 0.05: 4.69, 2.42 %
Solvent volume fraction, surface and front: 0.50, 0.30
Solvent ratio q_s and q_f: 1.000, 0.429
St for the example: 1.333
Diffusivity D set by the plateau: 590.1 nm^2/s
Linear-profile k for this D: 786.8 nm^2/s
Early similarity number lambda: 0.6925
Early effective k: 565.9 nm^2/s
L from full diffusion at 5 s: 57.76 nm
L from full diffusion at 20 s: 86.54 nm
L from full diffusion at 60 s: 98.79 nm
Largest law error, 1 to 60 s: full diffusion differs by +5.74 % at 1 s
Solvent held in steady gel: 67.4 nm
Swollen steady gel thickness: 167.4 nm
Front-speed ceiling v_c: 50 nm/s
Length b = k/v_c: 10.0 nm
Plateau with ceiling: 90.0 nm
L with ceiling at 5 s: 45.55 nm
Induction time above which L overshoots in the simple law: 10.0 s
Induction 5 s: L at its end 70.7 nm, 20 s later 91.2 nm, clearing 85.0 s
Induction 15 s: L at its end 122.5 nm, 20 s later 109.4 nm, clearing 95.0 s
Developer temperature: 295 K
Activation energies of r and k: 1.0, 0.6 eV
1 K warmer: r changes by +14.2 %
1 K warmer: plateau 94.8 nm
1 K warmer: clearing time 70.0 s
finished without a failed check
```
